# Composition gradients that stop lattice drift in a ternary alloy: test program

```python
"""Zero lattice drift in a ternary alloy with constant intrinsic diffusivities.

Result under test: markers are at rest when the mole-fraction gradients obey
    X1' : X2' : X3' = (D2-D3) : (D3-D1) : (D1-D2).
D1, D2, D3: intrinsic diffusivities (um^2/h) of Al, Cr, Ni.
X1, X2, X3: mole fractions; a prime is a derivative along x (um).
Fluxes are relative to the lattice; drift is relative to the far left end.
The check follows atom numbers in lattice-attached cells and obtains the
marker position from the volume of the atoms on its left.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.optimize import brentq

WIDTH = 40.0                          # um, profile is tanh(x/WIDTH)
CELL = 2.0                            # um, initial cell thickness
NCELL = 240
MID = np.array([0.06, 0.20, 0.74])    # composition at the centre


def marker_shift(diff_matrix, step_al, step_cr, dt, nsteps,
                 volumes=(1.0, 1.0, 1.0)):
    """Displacement (um) of the marker initially at the centre.

    step_al and step_cr are half the total composition changes.
    Volumes are partial molar volumes relative to that of Ni.
    """
    vol = np.array(volumes)[:, None]
    half = NCELL // 2
    x = (np.arange(NCELL) - half + 0.5) * CELL
    steps = np.array([step_al, step_cr, -step_al - step_cr])
    frac = MID[:, None] + steps[:, None] * np.tanh(x / WIDTH)
    atoms = frac * CELL / np.sum(vol * frac, axis=0)
    start = np.sum(vol * atoms[:, :half])
    for _ in range(nsteps):
        thick = np.sum(vol * atoms, axis=0)
        conc = atoms / thick
        spacing = 0.5 * (thick[1:] + thick[:-1])
        flux = -diff_matrix @ (np.diff(conc, axis=1) / spacing)
        atoms[:, :-1] -= dt * flux
        atoms[:, 1:] += dt * flux
    return np.sum(vol * atoms[:, :half]) - start


def initial_velocity(diff_matrix, step_al, step_cr, volumes=(1., 1., 1.)):
    dt = 1e-3
    return marker_shift(diff_matrix, step_al, step_cr, dt, 1, volumes) / dt


def simulated_ratio(diff_matrix, volumes=(1., 1., 1.)):
    """Al/Cr gradient ratio at which the simulated marker stands still."""
    step_cr = -0.02
    root = brentq(lambda s: initial_velocity(diff_matrix, s, step_cr,
                                             volumes), -0.05, 0.05)
    return root / step_cr


def zero_ratio(d):
    return -(d[1] - d[2]) / (d[0] - d[2])


def gradient_triple(d):
    return np.array([d[1] - d[2], d[2] - d[0], d[0] - d[1]])


# Symbolic solution of the two linear conditions, and the return of drift
s1, s2, s3 = sp.symbols("D1 D2 D3", positive=True)
p1, p2, p3 = sp.symbols("p1 p2 p3")
solution = sp.solve([p1 + p2 + p3, s1*p1 + s2*p2 + s3*p3], [p1, p3],
                    dict=True)[0]
assert sp.simplify(solution[p1] / p2 + (s2 - s3) / (s1 - s3)) == 0
assert sp.simplify(solution[p3] / p2 - (s1 - s2) / (s3 - s1)) == 0
second_moment = s1**2*(s2 - s3) + s2**2*(s3 - s1) + s3**2*(s1 - s2)
assert sp.expand(second_moment - (s1 - s2)*(s2 - s3)*(s1 - s3)) == 0

# Numerical null vectors: direction and ordering for random diffusivities
rng = np.random.default_rng(4)
for _ in range(200):
    trial = rng.uniform(10.0, 500.0, 3)
    if np.min(np.abs(gradient_triple(trial))) < 5.0:
        continue
    null = np.linalg.svd(np.array([np.ones(3), trial / 500.0]))[2][-1]
    triple = gradient_triple(trial)
    assert np.linalg.norm(np.cross(null, triple / np.linalg.norm(triple))) < 1e-9
    low, middle, high = np.argsort(trial)
    assert np.argmax(np.abs(null)) == middle
    assert null[low] * null[high] > 0 and null[low] * null[middle] < 0

# Marker motion from atom counting against the derived ratio and drift law
D = np.array([400.0, 160.0, 80.0])
for trial in (D, np.array([100., 300., 180.]), np.array([90., 50., 240.])):
    assert abs(simulated_ratio(np.diag(trial)) - zero_ratio(trial)) < 1e-5
for step_al, step_cr in ((0.02, 0.03), (-0.01, 0.08), (0.0, -0.08)):
    expected = ((D[0] - D[2])*step_al + (D[1] - D[2])*step_cr) / WIDTH
    measured = initial_velocity(np.diag(D), step_al, step_cr)
    # finite cell width changes the central slope by about 2e-4
    assert abs(measured / expected - 1) < 1e-3

# Equal Al and Ni diffusivities: only the Cr gradient can cause drift
equal = np.diag([100.0, 50.0, 100.0])
assert abs(initial_velocity(equal, 0.03, 0.0)) < 1e-8
assert abs(initial_velocity(equal, 0.03, 0.02)) > 1e-3

# Worked example
step_cr = -0.08
ratio = zero_ratio(D)
step_al = ratio * step_cr
grad = np.array([step_al, step_cr, -step_al - step_cr]) / WIDTH
drift_al = (D[0] - D[2]) * grad[0]
drift_cr = (D[1] - D[2]) * grad[1]
scaled_flux = -D * grad
assert abs(initial_velocity(np.diag(D), step_al, step_cr)) < 1e-8

# Return of drift at the centre: third derivative of tanh(x/W) is -2/W^3
phi_second = (step_al / (D[1] - D[2])) * (-2.0 / WIDTH**3)
acceleration = (D[0]-D[1]) * (D[1]-D[2]) * (D[0]-D[2]) * phi_second
short_dt, short_n = 1e-4, 100
short_shift = marker_shift(np.diag(D), step_al, step_cr, short_dt, short_n)
measured_acc = 2*short_shift / (short_dt**2 * short_n * (short_n - 1))
# next order in time contributes about one per cent over this interval
assert abs(measured_acc / acceleration - 1) < 0.03

balanced = marker_shift(np.diag(D), step_al, step_cr, 0.002, 500)
uniform_al = marker_shift(np.diag(D), 0.0, step_cr, 0.002, 500)
balanced_fine = marker_shift(np.diag(D), step_al, step_cr, 0.001, 1000)
uniform_fine = marker_shift(np.diag(D), 0.0, step_cr, 0.001, 1000)
assert abs(balanced - balanced_fine) < 2e-4
assert abs(uniform_al - uniform_fine) < 2e-4
assert abs(balanced) < abs(uniform_al)

# Neglected effect: Al flux driven by the Cr gradient
cross = 80.0
cross_matrix = np.diag(D)
cross_matrix[0, 1] = cross
cross_ratio = -(D[1] - D[2] + cross) / (D[0] - D[2])
assert abs(simulated_ratio(cross_matrix) - cross_ratio) < 1e-5
cross_drift = cross * grad[1]
assert abs(initial_velocity(cross_matrix, step_al, step_cr)
           / cross_drift - 1) < 1e-3

# Neglected effect: unequal partial molar volumes. The ratio and drift found
# here hold for fluxes proportional to concentration gradients; fluxes
# proportional to mole-fraction gradients would give other values
volumes = np.array([1.10, 1.05, 1.00])
conc_grad = gradient_triple(D) / volumes
total_conc = 1.0 / np.dot(volumes, MID)
frac_grad = (conc_grad - MID * conc_grad.sum()) / total_conc
volume_ratio = frac_grad[0] / frac_grad[1]
assert abs(simulated_ratio(np.diag(D), volumes) - volume_ratio) < 1e-4
volume_drift = initial_velocity(np.diag(D), step_al, step_cr, volumes)

# Neglected effects: change of Cr diffusivity and error of temperature
changed = D * np.array([1.0, 1.1, 1.0])
changed_ratio = zero_ratio(changed)
changed_drift = np.dot(changed, grad)
assert abs(initial_velocity(np.diag(changed), step_al, step_cr)
           / changed_drift - 1) < 1e-3
k_ev = physical_constants["Boltzmann constant in eV/K"][0]
temperature, delta_t, delta_q = 1473.0, 25.0, 0.20
factor = np.exp(-delta_q/k_ev * (1/(temperature + delta_t) - 1/temperature))
warm_ratio = zero_ratio(D * np.array([1.0, factor, 1.0]))

names = ("Al", "Cr", "Ni")
for name, value in zip(names, D):
    print(f"Intrinsic diffusivity {name}: {value:.0f} um^2/h")
for name, value in zip(names, MID):
    print(f"Central mole fraction {name}: {value:.2f}")
print(f"Profile width parameter: {WIDTH:.0f} um")
for name, value in zip(names, (step_al, step_cr, -step_al - step_cr)):
    print(f"Half composition step {name}: {100*value:+.1f} at.%")
print(f"Zero-drift ratio X_Al'/X_Cr', formula: {ratio:.4f}")
print(f"Zero-drift ratio, marker simulation: {simulated_ratio(np.diag(D)):.4f}")
for name, value in zip(names, grad):
    print(f"Central gradient {name}: {100*value:+.3f} at.%/um")
print(f"Drift term (D_Al-D_Ni) X_Al': {drift_al:+.3f} um/h")
print(f"Drift term (D_Cr-D_Ni) X_Cr': {drift_cr:+.3f} um/h")
for name, value in zip(names, scaled_flux):
    print(f"Molar volume times flux {name}: {value:+.3f} um/h")
print(f"Initial rate of change of drift, formula: {acceleration:+.4f} um/h^2")
print(f"Same from short marker simulation: {measured_acc:+.4f} um/h^2")
print(f"Marker shift after 1 h, balanced couple: {balanced:+.4f} um")
print(f"Marker shift after 1 h, uniform Al: {uniform_al:+.4f} um")
print(f"Assumed cross coefficient D_AlCr: {cross:.0f} um^2/h")
print(f"Drift from cross term at original ratio: {cross_drift:+.3f} um/h")
print(f"Zero-drift ratio with cross term: {cross_ratio:.4f}")
for name, value in zip(names, volumes):
    print(f"Assumed partial molar volume {name} / Ni: {value:.2f}")
print(f"Zero-drift ratio with unequal volumes: {volume_ratio:.4f}")
print(f"Drift from unequal volumes at original ratio: {volume_drift:+.4f} um/h")
print(f"Changed Cr diffusivity: {changed[1]:.0f} um^2/h")
print(f"Zero-drift ratio with changed Cr diffusivity: {changed_ratio:.4f}")
print(f"Drift from that change at original ratio: {changed_drift:+.3f} um/h")
print(f"Model temperature: {temperature:.0f} K")
print(f"Assumed temperature error: {delta_t:.0f} K")
print(f"Assumed excess activation energy of Cr: {delta_q:.2f} eV")
print(f"Relative factor on Cr diffusivity: {factor:.4f}")
print(f"Zero-drift ratio at shifted temperature: {warm_ratio:.4f}")
print("OK")
```

It prints:

```
Intrinsic diffusivity Al: 400 um^2/h
Intrinsic diffusivity Cr: 160 um^2/h
Intrinsic diffusivity Ni: 80 um^2/h
Central mole fraction Al: 0.06
Central mole fraction Cr: 0.20
Central mole fraction Ni: 0.74
Profile width parameter: 40 um
Half composition step Al: +2.0 at.%
Half composition step Cr: -8.0 at.%
Half composition step Ni: +6.0 at.%
Zero-drift ratio X_Al'/X_Cr', formula: -0.2500
Zero-drift ratio, marker simulation: -0.2500
Central gradient Al: +0.050 at.%/um
Central gradient Cr: -0.200 at.%/um
Central gradient Ni: +0.150 at.%/um
Drift term (D_Al-D_Ni) X_Al': +0.160 um/h
Drift term (D_Cr-D_Ni) X_Cr': -0.160 um/h
Molar volume times flux Al: -0.200 um/h
Molar volume times flux Cr: +0.320 um/h
Molar volume times flux Ni: -0.120 um/h
Initial rate of change of drift, formula: -0.0480 um/h^2
Same from short marker simulation: -0.0475 um/h^2
Marker shift after 1 h, balanced couple: -0.0134 um
Marker shift after 1 h, uniform Al: -0.1493 um
Assumed cross coefficient D_AlCr: 80 um^2/h
Drift from cross term at original ratio: -0.160 um/h
Zero-drift ratio with cross term: -0.5000
Assumed partial molar volume Al / Ni: 1.10
Assumed partial molar volume Cr / Ni: 1.05
Assumed partial molar volume Ni / Ni: 1.00
Zero-drift ratio with unequal volumes: -0.2358
Drift from unequal volumes at original ratio: +0.0097 um/h
Changed Cr diffusivity: 176 um^2/h
Zero-drift ratio with changed Cr diffusivity: -0.3000
Drift from that change at original ratio: -0.032 um/h
Model temperature: 1473 K
Assumed temperature error: 25 K
Assumed excess activation energy of Cr: 0.20 eV
Relative factor on Cr diffusivity: 1.0266
Zero-drift ratio at shifted temperature: -0.2633
OK
```
